Dear Marta,

The electron density in your gated (16,0) tube follows from three ingredients: the subband edges set by the circumference, a density of states whose prefactor is the same for every tube, and the charge balance with the gate. I have put it as a problem with its solution.

## Problem

A long, undoped (16,0) carbon nanotube at $T=$ 300 K lies on the axis of a cylindrical gate. A dielectric of thickness $t=$ 10 nm fills the space between tube wall and gate. The tube is connected to a grounded contact, and the gate is at $V_G=$ 1 V. The model parameters are

- an assumed bond length $a_{cc}=$ 0.142 nm,
- an assumed nearest-neighbour hopping energy $\gamma_0=$ 3.0 eV,
- an assumed relative permittivity $\varepsilon_r=$ 4 of the dielectric.

Find (a) the subband edges and the transition energies between mirror-image edges, (b) the density of states per length, (c) the thermal electron density at $V_G=0$, and (d) the electron density at the stated gate voltage.

**Premises.** Electrons are independent. The wall keeps the hopping of the flat sheet, with zero overlap between neighbouring orbitals. Energies are measured from midgap, and $\mu$ is the chemical potential on that scale. The gate voltage is counted from the point where the tube is neutral and $\mu=0$. The letter $e$ is the positive elementary charge.

## Solution

### 1. The cone of the flat sheet

Let the three bonds from an atom be $a_{cc}(0,1)$ and $a_{cc}(\pm\sqrt3/2,-1/2)$. The band energies are $E=\pm\gamma_0|f|$ with

$$f(\mathbf k)=e^{ik_ya_{cc}}+2e^{-ik_ya_{cc}/2}\cos\!\left(\tfrac{\sqrt3}{2}k_xa_{cc}\right).$$

This vanishes at $\mathbf K=\left(4\pi/(3\sqrt3\,a_{cc}),0\right)$ and at $-\mathbf K$, the two valleys. With $\mathbf k=\mathbf K+\mathbf q$, the first-order expansion is $f\approx\tfrac32a_{cc}(-q_x+iq_y)$, so

$$E=\pm\hbar v_F|\mathbf q|,\qquad \hbar v_F=\tfrac32\gamma_0a_{cc}.$$

Here $\hbar v_F=\tfrac32\times$ 3.0 eV $\times$ 0.142 nm $=$ 0.639 eV nm. The steps below use this linear form.

### 2. Wrapping the sheet

Take lattice vectors $\mathbf a_1=\sqrt3a_{cc}(1,0)$ and $\mathbf a_2=\sqrt3a_{cc}(1/2,\sqrt3/2)$. An $(n,m)$ tube has the circumference vector $\mathbf C=n\mathbf a_1+m\mathbf a_2$, of length $\pi d$. A single-valued wave function requires $\mathbf k\cdot\mathbf C=2\pi M$ with integer $M$. Since $\mathbf K\cdot\mathbf C=2\pi(2n+m)/3$, the component of $\mathbf q$ around the tube is

$$q_\perp=\frac{2}{3d}\,(3M-2n-m).$$

Write $n-m=3l+\nu$ with integer $l$ and $\nu=0$ or $\pm1$. The bracket then equals $3(M-n+l)+\nu$, which is $-(3j-\nu)$ for the integer $j=n-l-M$. The other valley gives the same set of magnitudes. Each mode therefore has the edge

$$\Delta_j=\hbar v_F|q_\perp|=|3j-\nu|\,\frac{\gamma_0a_{cc}}{d}.$$

Call the whole number $p=|3j-\nu|$. For $\nu=\pm1$ it takes the values $1,2,4,5,\dots$, and the tube is semiconducting. For $\nu=0$ it takes the values $0,3,6,\dots$, and the tube is metallic. A transition from a valence edge to the conduction edge of the same mode costs

$$E_{ii}=2p\,\frac{\gamma_0a_{cc}}{d}.$$

At equal diameter this gives $S_{11}:S_{22}:M_{11}:S_{33}:S_{44}=1:2:3:4:5$, where $S$ and $M$ denote semiconducting and metallic tubes.

For (16,0) we have $\nu=1$ and

$$d=\frac{16\sqrt3\,a_{cc}}{\pi},$$

which is 1.25 nm. The lowest four modes are listed here.

| $M$ | $p$ | $\Delta_p$ (eV) | $2\Delta_p$ (eV) | edge from the full $f$ (eV) |
|---|---|---|---|---|
| 11 | 1 | 0.340 | 0.680 | 0.333 |
| 10 | 2 | 0.680 | 1.36 | 0.704 |
| 12 | 4 | 1.36 | 2.72 | 1.24 |
| 9 | 5 | 1.70 | 3.40 | 1.83 |

The last column shows what the linear expansion costs. With $c=\cos(\pi M/16)$, the full function obeys

$$|f|^2=1+4c^2+4c\cos(3k_ya_{cc}/2).$$

For these four modes $c<0$, so the minimum lies at $k_y=0$ and the edge is $\gamma_0|1+2c|$. The first edge then lies 2.0 percent below its linear value. The sequence of whole-number ratios thus belongs to the linear cone.

### 3. Density of states

Let $k$ be the wave number along the tube, measured from the valley. Mode $j$ has

$$E=\sqrt{\Delta_j^2+(\hbar v_Fk)^2}$$

in the conduction band. States are spaced by $2\pi/L$ in a periodic tube of length $L$. Two spins, two valleys and two signs of $k$ give, per length, $4k/\pi$ states below the energy reached at $k$. In terms of energy this count is

$$\frac{4}{\pi\hbar v_F}\sqrt{E^2-\Delta_j^2}.$$

Its derivative, summed over modes and mirrored to negative energies, is

$$g(E)=g_0\sum_{\Delta_j<|E|}\frac{|E|}{\sqrt{E^2-\Delta_j^2}},\qquad g_0=\frac{4}{\pi\hbar v_F}=\frac{8}{3\pi\gamma_0a_{cc}}.$$

The sum runs over the integers $j$ of one valley, because the factor 4 already counts both valleys. The van Hove peaks sit at the edges $\Delta_j$.

In a metallic tube the mode $j=0$ has $\Delta_0=0$ and contributes $g_0$ at every energy. Hence $g(0)=g_0$, whatever the diameter. In your semiconducting tube $g(0)=0$, but the same $g_0$ multiplies each peak. Its value is 1.99 eV⁻¹ nm⁻¹.

### 4. Thermal electrons at zero gate voltage

The thermal energy is $k_BT=$ 25.9 meV, so the first edge corresponds to $u=\Delta_1/k_BT=$ 13.2. With $x=\hbar v_Fk/k_BT$, the electron density in the first subband at $\mu=0$ is

$$n_i=g_0k_BT\int_0^\infty\frac{dx}{e^{s}+1},\qquad s=\sqrt{u^2+x^2}.$$

Changing the variable from $E$ to $x$ has removed the peak's square-root singularity. Replacing $1/(e^s+1)$ by $e^{-s}$ makes a relative error below $e^{-u}$, because

$$\frac{1}{e^s+1}=e^{-s}\left(1-\frac1{e^s+1}\right)$$

and $s\ge u$. The substitution $x=u\sinh\theta$ then gives a modified Bessel function:

$$n_i\approx g_0k_BT\int_0^\infty u\cosh\theta\,e^{-u\cosh\theta}\,d\theta=g_0\Delta_1K_1(u).$$

The result is $n_i=$ 4.66 cm⁻¹, that is, electrons per centimetre of tube. At $\mu=0$ the hole density is equal to it by the mirror symmetry of the bands.

### 5. Density at a given chemical potential

Let $\rho$ be the number of electrons minus holes per length, and let $\eta=\mu/k_BT$. An electron state at $E$ and its mirror state at $-E$ contribute

$$\frac{1}{e^{s-\eta}+1}-\frac{1}{e^{s+\eta}+1}=\frac{\sinh\eta}{\cosh\eta+\cosh s}.$$

For the first subband this yields

$$\rho=g_0k_BT\,J(\eta),\qquad J(\eta)=\int_0^\infty\frac{\sinh\eta\;dx}{\cosh\eta+\cosh\sqrt{u^2+x^2}}.$$

The case $u=0$ provides a check. The integral then equals $\ln(1+e^\eta)-\ln(1+e^{-\eta})=\eta$, so the lowest metallic mode holds $\rho=g_0\mu$, as a constant density of states requires.

### 6. Charge balance with the gate

The charge on the tube sits at radius $d/2$, and the gate begins at radius $d/2+t$. The field between them falls as $1/r$, and its integral gives the capacitance per length

$$C=\frac{2\pi\varepsilon_0\varepsilon_r}{\ln(1+2t/d)}.$$

Expressed as $C/e$, this is 0.491 electrons per volt and nanometre.

The contact is grounded, so filling the tube to $\mu$ requires a tube potential $\mu/e$. The rest of the gate voltage drops across the dielectric:

$$eV_G=\mu+\frac{e^2\rho}{C}.$$

Dividing by $k_BT$ and inserting $\rho$ leaves one equation for $\eta$:

$$\eta+\lambda J(\eta)=\frac{eV_G}{k_BT},\qquad \lambda=\frac{e^2g_0}{C}.$$

Here $\lambda=$ 4.06 and the right side is 38.7. The derivative of the integrand with respect to $\eta$ is

$$\frac{1+\cosh\eta\cosh s}{(\cosh\eta+\cosh s)^2}>0,$$

so the left side rises with $\eta$ and the equation has a single root. Numerically, $\eta=$ 14.6, which gives $\mu=$ 0.379 eV. The chemical potential has entered the first conduction subband and remains below the second edge.

The density follows as

$$\rho=\frac{C}{e}\left(V_G-\frac{\mu}{e}\right),$$

with the value

**$\rho=$ 0.305 nm⁻¹, or 3.05 × 10⁶ cm⁻¹.**

### 7. Checks on the answer

**Holes.** Their density is $n_ie^{-\eta}$ in the approximation of step 4, or 2.04 × 10⁻⁶ cm⁻¹. To the figures printed, $\rho$ is therefore the electron density itself.

**Second subband.** At the same $\mu$, replacing $u$ by $2u$ in $J$ gives 9.4 × 10⁻⁶ of the first subband's density. Each higher edge gives less still, since the integrand falls as the edge rises.

**State counting.** Close the tube into a periodic length $L=$ 200 nm and add the occupations at the allowed $k$ directly, with the factor $4/L$ for spin, valley and length. The sum is 0.305 nm⁻¹, in agreement with the integral.

**A ceiling by hand.** Since $\mu$ lies above $\Delta_1$, the charge balance implies

$$\rho<\frac{C}{e}\left(V_G-\frac{\Delta_1}{e}\right),$$

which is 0.324 nm⁻¹. You can evaluate this bound without solving for $\eta$.

Henrik